# Why resistive grain boundaries lower Hall mobility but spare the Hall density

## What symmetry fixes

Consider a film of columnar grains, one grain thick, with current in the plane and a weak magnetic field $B$ along the normal $z$. Grains have conductivity $\sigma_g$ and Hall coefficient $R_g$; the thin boundaries have $\sigma_b$ and $R_b$. The pattern repeats periodically, and transport is local and ohmic. To first order in $B$, the film's Hall coefficient must be linear in the two local ones:

$$R_{\rm eff}=W_gR_g+W_bR_b. \tag{1}$$

The weights are dimensionless, so they depend only on the pattern and on $s=\sigma_b/\sigma_g$.

A symmetry of two-dimensional flow fixes their sum. For electrons, balancing the electric, magnetic and friction forces gives

$$\mathbf E=\frac{\mathbf j}{\sigma}+RB\,\epsilon\mathbf j,\qquad \epsilon\mathbf j=(j_y,-j_x),\qquad R=\frac1{en}, \tag{2}$$

where $e>0$ and $R$ is the magnitude of the Hall coefficient. Suppose $R$ has the same value $R_0$ everywhere. Keep the zero-field current pattern and add $R_0B\,\epsilon\mathbf j$ to its electric field. The added field has curl $\partial_x(-j_x)-\partial_yj_y=-\nabla\cdot\mathbf j=0$, so it is a legitimate electrostatic field and the current need not rearrange. Averaging (2) gives $R_{\rm eff}=R_0$, however uneven $\sigma$ may be. Therefore $W_g+W_b=1$ and

$$\frac{R_{\rm eff}}{R_g}=1+W_b\left(\frac{R_b}{R_g}-1\right). \tag{3}$$

Resistive boundaries do not by themselves disturb the Hall coefficient. They do so only if their own carrier density differs from that of the grains, and then only through $W_b$. The Hall mobility $\mu_H=R_{\rm eff}\sigma_{\rm eff}$, in contrast, contains the film conductivity, which has no such protection.

## The boundary weight

A second symmetry determines $W_b$. Inverting (2) to first order in $B$ gives

$$\mathbf j=\sigma\mathbf E-h\,\epsilon\mathbf E,\qquad h=\sigma^2RB.$$

If $h$ were uniform, the zero-field $\mathbf E$ could be kept, because $\nabla\cdot(\epsilon\mathbf E)=\partial_xE_y-\partial_yE_x=0$. The film's Hall conductivity $H$ would then equal that uniform value. So $H=A_gh_g+A_bh_b$, with $A_g+A_b=1$.

Let $S$ be the symmetric zero-field conductivity tensor of the film and $D=\det S$. Inverting $S-H\epsilon$ to first order gives $S^{-1}+HS^{-1}\epsilon S^{-1}$. For a symmetric $2\times2$ matrix, $S^{-1}\epsilon S^{-1}=\epsilon/D$, hence $R_{\rm eff}B=H/D$. Comparison with (1) yields $W_i=A_i\sigma_i^2/D$. Substituting $A_i=W_iD/\sigma_i^2$ into $A_g+A_b=1$, with $W_g=1-W_b$,

$$\frac{W_b}{\sigma_b^2}+\frac{1-W_b}{\sigma_g^2}=\frac1D
\quad\Longrightarrow\quad
W_b=\frac{\sigma_b^2(\sigma_g^2-D)}{D(\sigma_g^2-\sigma_b^2)}. \tag{4}$$

The shape of the grains enters only through $D$.

Now take square grains with pitch $L$ and boundary width $\delta$, and let $d=\delta/L\ll1$ and $s\ll1$. A mean current density $J$ crosses grain and boundary in series. The voltage per period is about $J(L-\delta)/\sigma_g+J\delta/\sigma_b$, so to leading order

$$\frac1{\sigma_{\rm eff}}\simeq\frac1{\sigma_g}+\frac d{\sigma_b},\qquad
\frac{\sigma_{\rm eff}}{\sigma_g}\simeq\frac1{1+d/s}. \tag{5}$$

A thin boundary can thus dominate the resistance, provided $d\gg s$. For this film $D=\sigma_{\rm eff}^2$ and $\sigma_b/\sigma_{\rm eff}\simeq s+d$. Neglecting $s^2$ beside 1 in the denominator, (4) becomes

$$W_b\simeq(s+d)^2-s^2=2sd+d^2. \tag{6}$$

Write $r=n_g/n_b=R_b/R_g$ and $m=\mu_b/\mu_g$. Since $\sigma=en\mu$, $s=m/r$. For strong depletion, $r\gg1$,

$$\frac{R_{\rm eff}}{R_g}\simeq1+2dm+d^2r,\qquad
\frac{\mu_H}{\mu_g}\simeq\frac{1+2dm+d^2r}{1+dr/m}. \tag{7}$$

The mobility falls with $dr/m$, whereas the Hall coefficient changes by $2dm$ and $d^2r$. The Hall mobility is strongly reduced while the Hall density stays close to that of the grains when $dm\ll1$ and

$$\frac md\ll r\ll\frac1{d^2}. \tag{8}$$

Beyond the upper limit the Hall coefficient ceases to report the grain density in this model.

## Where the Hall signal is made

To see what suppresses the boundary contribution, one needs the weight at each point. Let $\mathbf j_1,\mathbf j_2$ be zero-field currents with means $\mathbf J_1,\mathbf J_2$, and let $\mathbf e_1=\mathbf j_1/\sigma$. Let $\mathbf E',\mathbf j'$ be the solution at field $B$ with mean current $\mathbf J_2$.

A curl-free field is its mean minus the gradient of a periodic potential. Integration by parts removes the product of that gradient with a divergence-free current. Thus $\langle\mathbf E'\cdot\mathbf j_1\rangle=\langle\mathbf E'\rangle\cdot\mathbf J_1$ and $\langle\mathbf e_1\cdot\mathbf j'\rangle=\langle\mathbf e_1\rangle\cdot\mathbf J_2$. Subtract the second from the first. On the local side the terms $\mathbf j_1\cdot\mathbf j'/\sigma$ cancel, leaving

$$\mathbf J_1\cdot[\rho_{\rm eff}(B)-\rho_{\rm eff}(0)]\mathbf J_2
=B\langle R\,\mathbf j_1\cdot\epsilon\mathbf j'\rangle.$$

To first order $\mathbf j'$ may be replaced by $\mathbf j_2$. Since $\mathbf j_1\cdot\epsilon\mathbf j_2=(\mathbf j_1\times\mathbf j_2)_z$,

$$R_{\rm eff}=\langle Rw\rangle,\qquad
w=\frac{(\mathbf j_1\times\mathbf j_2)_z}{(\mathbf J_1\times\mathbf J_2)_z}. \tag{9}$$

A region contributes to the Hall coefficient to the extent that currents driven along $x$ and along $y$ cross each other there.

**Faces.** Take a boundary whose normal is $x$. The $x$-driven current passes through it with density about $J$. For the $y$-drive, the tangential electric field is continuous and equals the grain's, $J/\sigma_g$, so the boundary carries only $\sigma_bJ/\sigma_g=sJ$ along $y$. Hence $w\simeq s$. The two sets of faces occupy an area fraction $2d$, which gives the term $2sd$ in (6). A depleted boundary has a Hall coefficient larger by $r$, but its weight contains $s=m/r$. The density cancels, and $2dm$ remains.

The same result follows from voltages. Let $J$ flow along $x$ with no net current along $y$. In a face crossed by $J$, the Hall field $R_bBJ$ is large, but the adjoining grains hold the tangential field $E_y$ near their own value. The mismatch drives a current $\sigma_b(E_y+R_bBJ)$ along the boundary, and it returns through the grain. With $E_y\simeq-R_gBJ$ and boundary-to-grain width ratio $d$, the return current adds a grain field of magnitude

$$\frac{d\,\sigma_b(R_b-R_g)BJ}{\sigma_g}=ds(r-1)R_gBJ.$$

This is half the face correction. The other half comes from faces parallel to $J$, where the Hall field belongs to the small current $sJ$. The grains, in effect, short-circuit the boundary's Hall voltage.

**Crossings.** Where two boundaries cross, the two currents need not be parallel. Because $\mathbf e_i=-\nabla\phi_i$, the quantity $(\mathbf e_1\times\mathbf e_2)_z$ is the Jacobian of the map $(x,y)\to(\phi_1,\phi_2)$. For $s\to0$ each of the four surrounding grains is nearly an equipotential, and neighbouring grains differ by $V=J\delta/\sigma_b$ in one of the potentials. The grains map to the corners of a square of side $V$, the four boundary arms map to its edges, and the crossing must fill its interior. Therefore

$$\int_{\rm crossing}(\mathbf j_1\times\mathbf j_2)_z\,dA=\sigma_b^2V^2=J^2\delta^2.$$

Division by $J^2L^2$ gives the weight $d^2$. No factor $s$ protects this term, so the correction $d^2r$ grows with depletion and sets the upper limit in (8).

## A film in engineering units

Take $n_g=3\times10^{17}\ \mathrm{cm^{-3}}$, $\mu_g=30\ \mathrm{cm^2/Vs}$, $L=500$ nm, a barrier $\Phi=0.17$ eV and $T=300$ K. These are rough values in the regime of moderately doped polycrystalline ZnO, with relative permittivity 8.5 and effective mass 0.28 electron masses.

Charge trapped at the boundary depletes both sides. If the layers are fully depleted, Poisson's equation gives a parabolic barrier of total width $\ell$, with $\Phi=e^2n_g(\ell/2)^2/(2\varepsilon)$. Thus

$$\ell=2\sqrt{\frac{2\varepsilon\Phi}{e^2n_g}}=46\ \mathrm{nm}.$$

The trapped sheet density is $n_g\ell=1.4\times10^{12}\ \mathrm{cm^{-2}}$.

To use the two-region model, replace this barrier by a slab with the peak resistivity and the same excess resistance. For uniform mobility and barrier profile $\psi(x)$,

$$\delta=\frac{\int(e^{\psi/k_BT}-1)\,dx}{e^{\Phi/k_BT}-1}=3.83\ \mathrm{nm}.$$

With $k_BT=25.85$ meV, the slab density is lower by $r=e^{0.17/0.02585}\simeq718$. With $m=1$, $s=1/r=1.39\times10^{-3}$ and $d=3.827/500=0.00765$. The two controlling numbers are

$$\frac ds=5.49,\qquad d^2r=0.042.$$

Equation (5) gives $\sigma_{\rm eff}/\sigma_g\simeq1/6.49=0.154$. The grain conductivity of 1.44 S/cm becomes 0.22 S/cm. Equation (7) gives $R_{\rm eff}/R_g\simeq1+0.015+0.042=1.057$. The Hall density is then $2.84\times10^{17}\ \mathrm{cm^{-3}}$, 5% below that in the grain, while the Hall mobility is $30\times0.154\times1.057=4.9\ \mathrm{cm^2/Vs}$, about one sixth of the grain value.

A finite-element solution at 1 T gives $R_{\rm eff}/R_g=1.0575$. Its zero-field currents put a weight $2.09\times10^{-5}$ on the faces, against $2sd=2.13\times10^{-5}$. Counting boundary material within $2.5\delta$ of a crossing centre in both directions, the crossing weight is $5.93\times10^{-5}$, against $d^2=5.86\times10^{-5}$. The grain has the remaining weight, 0.99992.

Changing the barrier, with pitch, grain density, grain mobility and temperature held fixed and the slab width recalculated, shows the window:

| Barrier (eV) | $n_H/n_g$ | $\mu_H$ (cm²/Vs) |
|---|---:|---:|
| 0.10 | 0.977 | 20.9 |
| 0.17 | 0.946 | 4.88 |
| 0.30 | 0.228 | 0.216 |

At 0.30 eV, $\delta=2.77$ nm and $r=e^{0.30/0.02585}\simeq1.1\times10^5$, so $d^2r\simeq3.4$. In the slab model the crossings now supply most of the Hall coefficient, and the apparent density is less than a quarter of the grain density. This collapse depends on how resistive the crossings are. With graded barriers of the same height, taken from the Poisson–Boltzmann equation as in the next section, $n_H/n_g$ is about 0.78 if the two barriers add at a crossing and about 0.09 if only the larger one acts there.

Lowering the boundary mobility separates the two effects. At 0.17 eV, with the densities and slab width unchanged, $m=0.2$ reduces $\sigma_{\rm eff}/\sigma_g$ to 0.035. Yet $R_{\rm eff}/R_g$ is 1.045, close to $1+2dm+d^2r=1+0.003+0.042$. Extra scattering in the boundary costs mobility without making the Hall density worse.

Square grains are not essential. Shift alternate rows by half a pitch, so that boundaries meet in triple junctions. The principal conductivities are then $0.183\sigma_g$ and $0.154\sigma_g$, so $D=0.0281\sigma_g^2$. Equation (4) gives $W_b\simeq s^2(1/0.0281-1)=6.7\times10^{-5}$ and $R_{\rm eff}/R_g=1.048$, which is also the directly solved value. Over these five cases at 1 T, the largest relative difference in $R_{\rm eff}$ between the direct solution and (3) with (4) is $8\times10^{-6}$.

## What a graded barrier changes

The slab leaves out the depleted skins of the grains. One graded model can be solved by hand. Let the mobility be uniform and let the barriers add where they cross, so that

$$n(x,y)=n_ga(x)b(y),\qquad a,b\le1.$$

For a drive along $x$, take $\mathbf e_1=(c/a(x),0)$. It is curl-free, and its current $\sigma_gc\,b(y)$ along $x$ is divergence-free, so it is the solution. Its mean field is $c\langle1/a\rangle$ and its mean current $\sigma_gc\langle b\rangle$, hence $\sigma_{xx}=\sigma_g\langle b\rangle/\langle1/a\rangle$. The $y$-driven current is likewise proportional to $a(x)$. Equation (9) then gives $w=ab/(\langle a\rangle\langle b\rangle)$, and

$$R_{\rm eff}=\left\langle\frac1{en_gab}\,\frac{ab}{\langle a\rangle\langle b\rangle}\right\rangle
=\frac1{e\langle n\rangle},\qquad
\frac{\mu_H}{\mu_g}=\frac1{\langle a\rangle\langle1/a\rangle}. \tag{10}$$

The second result is $R_{\rm eff}\sigma_{xx}$ divided by $\mu_g$. Resistance averages the inverse density, which a narrow deep minimum dominates; the Hall coefficient responds to the mean density, which the same minimum hardly alters. In this model the Hall density is the film average, close to $n_g$ only while the depleted skins are a small part of the grain. No crossing term $d^2r$ appears, since the doubled barrier there closes the crossing.

For the example, the numerical solution gives $n_H/n_g=0.883$, equal to the computed mean density ratio, and $\mu_H=4.9\ \mathrm{cm^2/Vs}$. If the larger barrier, instead of the sum, is taken at crossings, the results are 0.80 and $5.7\ \mathrm{cm^2/Vs}$. These figures use the parabolic profile, which assumes complete depletion. Carriers that follow $e^{-\psi/k_BT}$ in that profile leave a deficit equal to only 30 nm of undepleted grain, against the 46 nm needed to balance the trapped charge. Solving the one-dimensional Poisson–Boltzmann equation for the same barrier height removes the mismatch and gives $n_H/n_g=0.84$ for the sum and 0.74 for the maximum, with $\mu_H=4.6$ and $5.6\ \mathrm{cm^2/Vs}$. The Hall density therefore lies about 16–26% below $n_g$ for these two crossing rules. The same profile widens the equivalent slab from 3.8 to 4.3 nm, which puts the slab's Hall density 6–7% below $n_g$ and its Hall mobility near $4.5\ \mathrm{cm^2/Vs}$. The two rules do not bound the answer, because the true crossing potential depends on how the traps fill. A two-dimensional Poisson–Boltzmann solution with a uniform trapped sheet charge raises the crossing to about $3\Phi$ and gives $n_H/n_g\simeq0.86$ and $\mu_H\simeq3.8\ \mathrm{cm^2/Vs}$. With the boundary potential pinned at $\Phi$ everywhere it gives about 0.75 and $5.3\ \mathrm{cm^2/Vs}$.

## Reading a real film

A pitch of 500 nm is large for many thin ZnO films, and small grains are less favourable. Charge balance requires each boundary to remove as many carriers as it traps. In the Poisson–Boltzmann profile this equals the carriers in 42.5 nm of undepleted grain. At the same doping and barrier but a 100 nm pitch, $\langle a\rangle$ would be about 0.575, and (10) gives a Hall density of only $0.575^2\simeq0.33$ of $n_g$. If the larger barrier, instead of the sum, acts at crossings, it is about 0.15. At this pitch superposed one-dimensional profiles are crude: the sum rule removes 67% of the carriers, whereas a uniform trapped charge on both sets of boundaries requires $2\times42.5/100=85\%$. The two-dimensional Poisson–Boltzmann solution gives about 0.25 for uniform trapped charge, where the mid-face barrier rises to $1.4\Phi$ and $\mu_H$ falls below $0.1\ \mathrm{cm^2/Vs}$, and about 0.13 for a boundary potential pinned at $\Phi$. Real densities also carry a Hall scattering factor, set to one in (2). For nondegenerate carriers in a parabolic band it is 1.18 for acoustic-phonon scattering and 1.93 for ionized impurities, and $1/(eR_{\rm eff})$ is too low by that factor. This can outweigh the boundary correction, and it occurs in a single crystal too.

Local ohmic transport is strained near the top of the barrier, where the part that dominates the resistance is only a few nanometres wide. The one-way thermal flux $n_b\bar v/4$, with $\bar v$ the mean thermal speed, gives a linear conductance $e^2n_b\bar v/(4k_BT)$ per unit area. Its resistance is 0.40 of the slab's and adds to it. A rough thermionic-field estimate of tunnelling replaces $k_BT$ in the barrier factor $e^{-\Phi/k_BT}$ by $E_0=E_{00}\coth(E_{00}/k_BT)$, where $E_{00}=(e\hbar/2)\sqrt{n_g/(m^*\varepsilon)}=6.6$ meV and $m^*$ is the effective mass. The exponent alone raises the boundary conductance by a factor $e^{\Phi(1/k_BT-1/E_0)}=1.15$, but this omits the prefactor. Coherent quantum transmission through the same parabolic barrier, averaged over thermal energies, gives a factor of about 1.7. Combined with the emission resistance, and applied to the whole boundary conductance, these two factors change the slab model's $\mu_H$ from 4.9 to about 4.1 or $5.8\ \mathrm{cm^2/Vs}$. These two effects alone thus leave the slab model's mobility uncertain by roughly 20% either way. Both estimates are rough. A grain mobility of $30\ \mathrm{cm^2/Vs}$ implies a mean free path of only about 1 nm, shorter than the typical tunnelling distance of about 2 nm and than the thermal wavelength of 8 nm, so coherent transmission and the band-transport Hall factors quoted above are both marginal. Trapped charges lie about 9 nm apart and donors about 15 nm apart, more than the slab width, so a real barrier fluctuates along the boundary and a crossing a few nanometres wide is not resolved by a smooth profile. In much more heavily doped films barriers are thinner, tunnelling and degeneracy matter more, and these numbers should not be carried over.

Other assumptions are safer here. At an applied 1 V/cm the voltage per boundary is at most 0.05 mV, far below $k_BT/e$, and $\mu_gB=0.003$ at 1 T. Temperature offers a diagnostic: with the barrier and grain mobility held fixed, the slab model's $\mu_H$ rises to $8.9\ \mathrm{cm^2/Vs}$ at 350 K. A Hall mobility that is thermally activated while the Hall density stays nearly constant is what this mechanism predicts inside its window, provided the doping is fully ionized. How constant the density stays depends on the crossings. From 250 to 350 K, $n_H/n_g$ rises from 0.89 to 0.96 in the slab model and from 0.63 to 0.78 for the Poisson–Boltzmann profile with the maximum rule, and stays near 0.84 with the sum rule, while $\mu_H$ grows four- to fivefold. Cooling raises $r$ and closes the window: at 200 K the slab gives 0.67. The apparent activation energy of $\mu_H$ between 300 and 350 K is 0.11 eV, below the 0.17 eV barrier, partly because the grain resistance remains in series and partly because the equivalent slab widens on heating. The numerical output below gives further digits for the slab and for the parabolic barrier.

## Computed results

```
grain density 3.00e+17 cm^-3; mobility 30.0 cm2/Vs
grain pitch 500 nm; barrier 0.17 eV
temperature 300 K; magnetic field 1.0 T
relative permittivity 8.5; mass 0.28 m_e
thermal energy 25.85 meV
full depletion width 46.15 nm
trapped sheet density 1.384e+12 cm^-2
slab width 3.827 nm; d = 0.00765
s = n_b/n_g = 1.3936e-03; r = 717.6
boundary density 4.181e+14 cm^-3
d/s = 5.492; d^2 r = 0.0420
grain conductivity 1.4420 S/cm
film conductivity 0.2217 S/cm
R_eff/R_g: solved 1.0575, thin formula 1.0573
Hall density 2.837e+17 cm^-3
Hall mobility 4.878 cm2/Vs
sweep: barrier eV, slab nm, sigma/sigma_g, n_H/n_g, mu_H cm2/Vs
  0.10  4.911  0.67974  0.9767  20.8781
  0.17  3.827  0.15376  0.9457  4.8779
  0.30  2.774  0.00164  0.2275  0.2162
boundary mobility x 0.2: sigma/sigma_g 0.0351, R_eff/R_g 1.0452
staggered grains: sigma_xx, sigma_yy = 0.1828, 0.1537 sigma_g
staggered grains: R_eff/R_g 1.0481
largest deviation from exact formula 7.8e-06
Hall weight in grain 0.999920
Hall weight on faces 2.093e-05; 2sd = 2.133e-05
Hall weight at crossings 5.927e-05; d^2 = 5.857e-05
graded barrier, maximum at crossings: n_H/n_g 0.7989,
  mean n/n_g 0.8831, mu_H 5.704 cm2/Vs
graded barrier, sum at crossings: n_H/n_g 0.8828,
  mean n/n_g 0.8828, mu_H 4.935 cm2/Vs
thermionic/slab boundary resistance 0.399
tunnelling energy E00 6.59 meV
tunnelling conductance factor 1.149
mu_H with both estimates 4.120 cm2/Vs
degeneracy shift of Fermi level 0.0285 kT
Hall factor: acoustic 1.178, ionized impurity 1.933
voltage per boundary at 1 V/cm 0.050 mV (upper bound)
grain mobility times field 0.0030
relative change of R_eff at ten times the field 3.5e-05
mu_H at 350 K, same grain mobility 8.854 cm2/Vs
```
